# How One Degree of Misalignment Changes Silicon's [100] Young's Modulus: test program

```python
# Result under test: tilting the pulling axis of a cubic crystal by a small
# angle t (rad) from [100] changes Young's modulus by
#     E(t)/E100 - 1 = k t^2 + O(t^4),   k = 2 (1 + nu) (1 - 1/A),
# which for silicon at one degree is below 0.1 percent.
# C11, C12, C44: stiffnesses (GPa); S11, S12, S44: compliances (1/GPa);
# nu = C12/(C11+C12): Poisson ratio for [100] tension;
# A = 2 C44/(C11-C12): anisotropy ratio; azimuth: direction of the tilt.
# E is found by rotating the full stiffness tensor and inverting it.
import itertools
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
DELTA = np.eye(3)


def cubic_tensor(c11, c12, c44):
    tensor = c12 * np.einsum('ij,kl->ijkl', DELTA, DELTA)
    tensor += c44 * (np.einsum('ik,jl->ijkl', DELTA, DELTA)
                     + np.einsum('il,jk->ijkl', DELTA, DELTA))
    for a in range(3):
        tensor[a, a, a, a] += c11 - c12 - 2 * c44
    return tensor


def rotated_stiffness(constants, new_axes):
    """6x6 stiffness in a frame whose axes are the columns of new_axes."""
    tensor = cubic_tensor(*constants)
    for _ in range(4):   # each pass rotates the first index and moves it last
        tensor = np.tensordot(tensor, new_axes, axes=(0, 0))
    return np.array([[tensor[i, j, k, l] for k, l in PAIRS]
                     for i, j in PAIRS])


def tilt_axes(angle, azimuth):
    axis = np.array([0.0, -np.sin(azimuth), np.cos(azimuth)])
    return Rotation.from_rotvec(angle * axis).as_matrix()


def young(constants, angle, azimuth=0.0):
    stiffness = rotated_stiffness(constants, tilt_axes(angle, azimuth))
    return 1 / np.linalg.inv(stiffness)[0, 0]


def shift(constants, angle, azimuth=0.0):
    return young(constants, angle, azimuth) / young(constants, 0.0) - 1


def k_formula(c11, c12, c44):
    nu = c12 / (c11 + c12)
    return 2 * (1 + nu) * (1 - (c11 - c12) / (2 * c44))


# Silicon, rough typical room-temperature values in GPa
silicon = (166.0, 64.0, 80.0)
C11, C12, C44 = silicon
degree = np.deg2rad(1.0)
nu = C12 / (C11 + C12)
A = 2 * C44 / (C11 - C12)
k = k_formula(*silicon)
compliance = np.linalg.inv(rotated_stiffness(silicon, np.eye(3)))
S11, S12, S44 = compliance[0, 0], compliance[0, 1], compliance[3, 3]
S = S11 - S12 - S44 / 2
E100 = young(silicon, 0.0)
assert abs(E100 - (C11 - 2 * C12**2 / (C11 + C12))) < 1e-9
assert abs(-S12 / S11 - nu) < 1e-12
assert abs(2 * S / S11 - k) < 1e-12

# Direction formula at small and large tilts, against the rotated tensor
for angle in (degree, 0.3, 0.8, 1.2):
    for azimuth in (0.0, 0.4, 1.1, 2.5):
        n = tilt_axes(angle, azimuth)[:, 0]
        J = n[0]**2*n[1]**2 + n[1]**2*n[2]**2 + n[2]**2*n[0]**2
        J_angles = (np.sin(angle)**2 * np.cos(angle)**2
                    + np.sin(angle)**4 * np.sin(2 * azimuth)**2 / 4)
        assert abs(J - J_angles) < 1e-12
        assert abs(1 / young(silicon, angle, azimuth)
                   - (S11 - 2 * S * J)) < 1e-12

# Evenness, quadratic law, azimuth independence, addition of tilts
one_degree = shift(silicon, degree)
estimate = k * degree**2
assert abs(shift(silicon, -degree) - one_degree) < 1e-12
power = np.log(shift(silicon, 2 * degree) / one_degree) / np.log(2)
assert abs(power - 2) < 3e-3
assert abs(one_degree / estimate - 1) < 1e-3
around = [shift(silicon, degree, p) for p in np.linspace(0, np.pi, 41)]
spread = max(around) - min(around)
assert spread < 1e-3 * one_degree
strict_bound = k * np.sin(degree)**2 / (1 - k * np.sin(degree)**2)
assert max(around) < strict_bound < 1e-3
two_tilts = Rotation.from_euler('zy', [0.8, 0.6], degrees=True).as_matrix()
E_two = 1 / np.linalg.inv(rotated_stiffness(silicon, two_tilts))[0, 0]
assert abs((E_two / E100 - 1) / estimate - 1) < 1e-3

# Bound for every stable cubic crystal with A > 1; none for A < 1
rng = np.random.default_rng(4)
largest = 0.0
for trial in range(500):
    c12 = rng.uniform(-0.49, 0.99)
    ratio = 1 + 10**rng.uniform(-2, 3)
    crystal = (1.0, c12, ratio * (1 - c12) / 2)
    largest = max(largest, shift(crystal, degree, rng.uniform(0, np.pi)))
near_limit = (1.0, 0.99, 10.0)
largest = max(largest, shift(near_limit, degree))
assert 0.0008 < largest < 0.001
soft_shear = (1.0, 0.3, 0.02)
soft_shift = shift(soft_shear, degree)
assert soft_shift < -0.001

# Contrast: midway between [100] and [110] the change is linear
middle = np.deg2rad(22.5)
E_middle = young(silicon, middle)
plus = young(silicon, middle + degree) / E_middle - 1
minus = young(silicon, middle - degree) / E_middle - 1
slope = S * np.sin(4 * middle) * E_middle
h = 1e-4
numeric_slope = (young(silicon, middle + h)
                 - young(silicon, middle - h)) / (2 * h * E_middle)
assert abs(numeric_slope / slope - 1) < 1e-5
assert plus > 0 > minus

# Shear strain under tension, and the modulus when grips suppress it
worst_clamped = 0.0
clamped_estimate = (k + k**2 * C44 / E100) * degree**2
for azimuth in np.linspace(0, np.pi, 13):
    stiff = rotated_stiffness(silicon, tilt_axes(degree, azimuth))
    comp = np.linalg.inv(stiff)
    shear_ratio = np.hypot(comp[0, 4], comp[0, 5]) / comp[0, 0]
    assert abs(shear_ratio / (k * degree) - 1) < 3e-3
    free = [1, 2, 3]     # strains that relax; the two axial shears are zero
    block = stiff[np.ix_(free, free)]
    E_clamped = stiff[0, 0] - stiff[0, free] @ np.linalg.solve(
        block, stiff[free, 0])
    clamped = E_clamped / E100 - 1
    assert abs(clamped / clamped_estimate - 1) < 5e-3
    worst_clamped = max(worst_clamped, clamped)
assert worst_clamped < 1e-3

# Tilt that gives 0.1 percent, and sensitivity to the constants
limit_angle = brentq(lambda t: shift(silicon, t) - 1e-3, 0.001, 0.2)
assert abs(limit_angle / np.sqrt(1e-3 / k) - 1) < 3e-3
corners = [shift(tuple(c * f for c, f in zip(silicon, factors)), degree)
           for factors in itertools.product((0.99, 1.01), repeat=3)]
assert max(corners) < 1e-3

# Neglected effect: elastic nonlinearity, rough third-order constants in GPa
C111, C112, C123 = -800.0, -450.0, -60.0
x, y, z = sp.symbols('x y z')    # Lagrangian normal strains
cubic_energy = (C111 * (x**3 + y**3 + z**3) / 6
                + C112 * (x**2*(y+z) + y**2*(x+z) + z**2*(x+y)) / 2
                + C123 * x * y * z)
energy = C11*(x**2+y**2+z**2)/2 + C12*(x*y+y*z+z*x) + cubic_energy
axial_force = sp.lambdify((x, y, z), sp.diff(energy, x))
side_force = sp.lambdify((x, y, z), sp.diff(energy, y))


def secant_modulus(strain):
    axial = strain + strain**2 / 2
    side = brentq(lambda s: side_force(axial, s, s),
                  -abs(strain), abs(strain), xtol=1e-18)
    return (1 + strain) * axial_force(axial, side, side) / strain


K3 = 6 * float(cubic_energy.subs({x: 1, y: -nu, z: -nu}))
nonlinear = 1.5 + K3 / (2 * E100)
e = 1e-4
numeric = (secant_modulus(e) - secant_modulus(-e)) / (2 * e * E100)
assert abs(numeric - nonlinear) < 1e-4
stress = 0.1                      # GPa
strain = stress / E100
nonlinear_shift = secant_modulus(strain) / E100 - 1

# Neglected effect: adiabatic against isothermal modulus, rough inputs
expansion, temperature, heat = 2.6e-6, 300.0, 1.66e6   # 1/K, K, J/(m3 K)
E_adiabatic = E100 * 1e9                              # Pa
thermal = E_adiabatic * expansion**2 * temperature / heat
isothermal_compliance = (1 + thermal) / E_adiabatic
pull = 1e8                                           # Pa
# Unknowns: strain and temperature change at constant entropy
matrix = np.array([[1.0, -expansion], [0.0, heat / temperature]])
answer = np.linalg.solve(matrix, [isothermal_compliance * pull,
                                  -expansion * pull])
assert abs(pull / answer[0] / E_adiabatic - 1) < 1e-10
isothermal_shift = 1 / (isothermal_compliance * E_adiabatic) - 1

# Rough inputs for drift and doping
drift = -60e-6                    # relative change of E per kelvin, light doping
doping = 0.01                     # relative fall of E where heavy n-type doping begins;
                                  # stronger doping lowers E by several percent
equivalent_kelvin = one_degree / abs(drift)

E110 = young(silicon, np.pi / 4)
E111 = young(silicon, np.arccos(1 / np.sqrt(3)), np.pi / 4)

print(f"C11, C12, C44 (rough inputs): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"S11: {1e3*S11:.4f} 1/TPa")
print(f"S12: {1e3*S12:.4f} 1/TPa")
print(f"S44: {1e3*S44:.4f} 1/TPa")
print(f"S = S11-S12-S44/2: {1e3*S:.4f} 1/TPa")
print(f"Poisson ratio nu: {nu:.4f}")
print(f"anisotropy ratio A: {A:.4f}")
print(f"coefficient k: {k:.4f}")
print(f"E100: {E100:.2f} GPa")
print(f"E110: {E110:.2f} GPa")
print(f"E111: {E111:.2f} GPa")
print(f"one degree: {degree:.6f} rad, squared {degree**2:.4e}")
print(f"estimate k t^2 at 1 degree: {100*estimate:.5f} %")
print(f"rotated-tensor shift at 1 degree: {100*one_degree:.5f} %")
print(f"same shift in modulus: {1e3*E100*one_degree:.1f} MPa")
print(f"shift at 2 degrees: {100*shift(silicon, 2*degree):.5f} %")
print(f"fitted power of the tilt: {power:.4f}")
print(f"spread over azimuth at 1 degree: {100*spread:.2e} %")
print(f"strict upper bound at 1 degree: {100*strict_bound:.5f} %")
print(f"tilts 0.8 and 0.6 degree together: {100*(E_two/E100-1):.5f} %")
print(f"tilt giving 0.1 %: {np.rad2deg(limit_angle):.3f} degree")
print(f"shift range, constants changed by 1 %: "
      f"{100*min(corners):.4f} to {100*max(corners):.4f} %")
print(f"largest shift found, stable crystals A>1: {100*largest:.4f} %")
print(f"leading-order universal limit 3 t^2: {300*degree**2:.4f} %")
print(f"soft-shear model C11, C12, C44: {soft_shear} (relative units)")
print(f"soft-shear model A: {2*soft_shear[2]/(1-soft_shear[1]):.4f}")
print(f"soft-shear model shift: {100*soft_shift:.3f} %")
print(f"E at 22.5 degrees toward [110]: {E_middle:.2f} GPa")
print(f"slope of ln E there: {slope:.4f} per rad")
print(f"change there for +1 degree: {100*plus:.3f} %")
print(f"change there for -1 degree: {100*minus:.3f} %")
print(f"shear/axial strain at 1 degree: {100*shear_ratio:.3f} %")
print(f"shift with shear suppressed: {100*worst_clamped:.5f} %")
print(f"estimate with shear suppressed: {100*clamped_estimate:.5f} %")
print(f"temperature coefficient, light doping (rough input): {1e6*drift:.0f} ppm/K")
print(f"temperature change equal to 1 degree tilt: {equivalent_kelvin:.1f} K")
print(f"expansion (rough input): {1e6*expansion:.1f} ppm/K")
print(f"temperature: {temperature:.0f} K")
print(f"heat capacity (rough input): {heat/1e6:.2f} MJ/(m3 K)")
print(f"isothermal minus adiabatic E: {100*isothermal_shift:.4f} %")
print(f"C111, C112, C123 (rough inputs): "
      f"{C111:.0f}, {C112:.0f}, {C123:.0f} GPa")
print(f"nonlinear coefficient of secant E: {nonlinear:.3f} per unit strain")
print(f"strain at {1e3*stress:.0f} MPa: {100*strain:.4f} %")
print(f"nonlinear shift of secant E there: {100*nonlinear_shift:.4f} %")
print(f"fall of E where heavy n-type doping begins (rough input): {100*doping:.0f} %")
print(f"doping fall / tilt shift, lower figure: {doping/one_degree:.0f}")
print("all good")
```

It prints:

```
C11, C12, C44 (rough inputs): 166, 64, 80 GPa
S11: 7.6697 1/TPa
S12: -2.1342 1/TPa
S44: 12.5000 1/TPa
S = S11-S12-S44/2: 3.5539 1/TPa
Poisson ratio nu: 0.2783
anisotropy ratio A: 1.5686
coefficient k: 0.9267
E100: 130.38 GPa
E110: 169.70 GPa
E111: 188.66 GPa
one degree: 0.017453 rad, squared 3.0462e-04
estimate k t^2 at 1 degree: 0.02823 %
rotated-tensor shift at 1 degree: 0.02823 %
same shift in modulus: 36.8 MPa
shift at 2 degrees: 0.11286 %
fitted power of the tilt: 1.9995
spread over azimuth at 1 degree: 2.15e-06 %
strict upper bound at 1 degree: 0.02824 %
tilts 0.8 and 0.6 degree together: 0.02823 %
tilt giving 0.1 %: 1.883 degree
shift range, constants changed by 1 %: 0.0265 to 0.0299 %
largest shift found, stable crystals A>1: 0.0912 %
leading-order universal limit 3 t^2: 0.0914 %
soft-shear model C11, C12, C44: (1.0, 0.3, 0.02) (relative units)
soft-shear model A: 0.0571
soft-shear model shift: -1.222 %
E at 22.5 degrees toward [110]: 147.47 GPa
slope of ln E there: 0.5241 per rad
change there for +1 degree: 0.922 %
change there for -1 degree: -0.906 %
shear/axial strain at 1 degree: 1.617 %
shift with shear suppressed: 0.04426 %
estimate with shear suppressed: 0.04428 %
temperature coefficient, light doping (rough input): -60 ppm/K
temperature change equal to 1 degree tilt: 4.7 K
expansion (rough input): 2.6 ppm/K
temperature: 300 K
heat capacity (rough input): 1.66 MJ/(m3 K)
isothermal minus adiabatic E: -0.0159 %
C111, C112, C123 (rough inputs): -800, -450, -60 GPa
nonlinear coefficient of secant E: 0.760 per unit strain
strain at 100 MPa: 0.0767 %
nonlinear shift of secant E there: 0.0580 %
fall of E where heavy n-type doping begins (rough input): 1 %
doping fall / tilt shift, lower figure: 35
all good
```
